# Joule–Thomson coefficient: the zero-pressure limit and the van der Waals inversion curve

## Model and conventions

- Molar quantities throughout. Subscripts on $P$, $V$, $U$, $H$ denote partial derivatives: $V_T=(\partial V/\partial T)_P$, $P_T=(\partial P/\partial T)_V$, $P_V=(\partial P/\partial V)_T$.
- $\alpha=V_T/V$ and $\mu=(\partial T/\partial P)_H$. In an expansion $dP<0$, so $\mu>0$ means cooling and $\mu<0$ means warming.
- Valve: steady flow, no heat exchange, no shaft work, kinetic and potential energy changes set to zero. The first law then gives $H_\text{in}=H_\text{out}$.
- Gas: a van der Waals model standing for hydrogen carrier gas in the feed line of a deposition tool,

$$P=\frac{RT}{V-b}-\frac{a}{V^2},\qquad a,b>0,\quad V>b .$$

- Assumed model parameters: low-pressure inversion temperature $T_\text{inv}$ = 200 K, covolume $b$ = 25 cm³/mol, constant $C_V$ = 2.5 $R$. The relation $a=RbT_\text{inv}/2$, derived below, fixes $a$. All numerical results belong to this model.
- Task: the gas enters at 300 K and 20 bar and leaves at 1 bar. Find the outlet temperature.

## Wrong attempt (the answer is wrong)

**W1.** $\mu=V(\alpha T-1)/C_P$.

**W2.** As $P\to0$ the gas becomes ideal: $\alpha\to1/T$, so $\alpha T-1\to0$.

**W3.** Hence $\mu\to0$ as $P\to0$.

**W4.** Treat both pressures as low and set $\mu=0$ between them.

**Wrong answer:** no temperature change; the gas leaves at 300 K.

## Symptom: the enthalpies do not match

The valve conserves $H$, so compute $H$ at both ends of the supposed process.

From $U_V=TP_T-P=a/V^2$ and constant $C_V$, up to an additive constant,

$$U=C_VT-\frac aV .$$

Adding $PV$:

$$H=C_VT+\frac{RTV}{V-b}-\frac{2a}{V}.$$

Solve the equation of state for $V$ at 300 K and each pressure, then insert:

$$H(T_1,P_1)-H(T_1,P_2)=\Delta H,\qquad \Delta H\ \text{=}\ $$ 16.6 J/mol.

The difference is not zero, so the wrong answer violates the energy balance. It is positive: at equal temperature the outlet gas has too little enthalpy. The outlet must be warmer than the inlet.

## The faulty line

W1 and W2 are correct. **W3 is faulty.** It sends one factor to zero and ignores the other: $V$ diverges as $P\to0$.

Write the volume at low pressure as

$$V=\frac{RT}{P}+B(T)+r(T,P),$$

where $r$ and $Tr_T$ vanish as $P\to0$ at fixed $T$. Then

$$\alpha T-1=\frac{TV_T-V}{V}=\frac{TB'-B+Tr_T-r}{V}.$$

This vanishes in proportion to $1/V$ when $TB'\neq B$. Multiplication by $V$ restores a finite number.

The same point in terms of enthalpy: the difference between the real and the ideal-gas enthalpy tends to zero with $P$, but its slope in $P$ need not. The coefficient $\mu$ measures the slope.

## Mended derivation

### 1. General coefficient

Start from $dH=T\,dS+V\,dP$. With $(\partial S/\partial T)_P=C_P/T$ and the Maxwell relation $(\partial S/\partial P)_T=-V_T$,

$$dH=C_P\,dT+(V-TV_T)\,dP .$$

Set $dH=0$:

$$\boxed{\mu=\frac{TV_T-V}{C_P}=\frac{V(\alpha T-1)}{C_P}}$$

### 2. Zero-pressure limit

Insert the low-pressure volume. The terms $RT/P$ cancel:

$$\boxed{\lim_{P\to0}\mu=\frac{TB'-B}{C_P^{0}}}$$

Here $C_P^0$ is the heat capacity in the same limit. A gas with $V=RT/P$ at all pressures has $B=0$ at all temperatures, and so $\mu=0$. A real gas approaching zero pressure keeps its own $B(T)$.

### 3. Van der Waals gas at zero pressure

Expand in $1/V$:

$$\frac{PV}{RT}=\frac{V}{V-b}-\frac{a}{RTV}=1+\frac1V\left(b-\frac{a}{RT}\right)+\dots$$

So $B=b-a/(RT)$ and $TB'=a/(RT)$. Therefore

$$\mu_0=\frac{1}{C_P^0}\left(\frac{2a}{RT}-b\right),\qquad C_P^0=C_V+R .$$

Two temperatures follow:

- Boyle temperature, $B=0$: $T_\text{B}=a/(Rb)$.
- Low-pressure inversion, $\mu_0=0$: $T_\text{inv}=2a/(Rb)=2T_\text{B}$.

In terms of $T_\text{inv}$,

$$\mu_0=\frac{b}{C_P^0}\left(\frac{T_\text{inv}}{T}-1\right).$$

At $T_\text{B}$ this gives $\mu_0=b/C_P^0>0$. A vanishing second virial coefficient does not make $\mu$ vanish; the combination $TB'-B$ decides.

### 4. Van der Waals gas at any pressure

Use $V_T=-P_T/P_V$ and $C_P=C_V-TP_T^2/P_V$ in the general coefficient:

$$\mu=\frac{TP_T+VP_V}{TP_T^2-C_VP_V}.$$

In a mechanically stable state $P_V<0$, so the denominator is positive. The numerator sets the sign:

$$TP_T+VP_V=\frac{2a}{V^2}-\frac{RTb}{(V-b)^2}.$$

It is positive, zero or negative according to whether $T$ is below, equal to or above

$$T_\text{inv}\left(1-\frac bV\right)^2 .$$

**Consequence for $T\ge T_\text{inv}$.** The numerator is negative at every $V>b$. Also

$$\frac{RT}{(V-b)^2}>\frac{2a}{bV^2}>\frac{2a}{V^3},$$

so $P_V<0$ and the states are stable. The model gas therefore warms on throttling at every finite pressure. This covers the inlet at 300 K.

### 5. Critical constants

$P_V=0$ means

$$T=\frac{2a(V-b)^2}{RV^3}.$$

The right side is largest where $2/(V-b)=3/V$, that is at $V=3b$. At this maximum $P_{VV}=0$ too, because differentiating $P_V=0$ along the curve gives $P_{VT}\,dT/dV+P_{VV}=0$ with $dT/dV=0$. Hence

$$V_c=3b,\qquad T_c=\frac{8a}{27Rb},\qquad P_c=\frac{a}{27b^2}.$$

For $T>T_c$, $P_V<0$ at every $V>b$.

### 6. Inversion curve

Let $s=1-b/V$. Inversion requires $T=T_\text{inv}s^2$. Insert this into the equation of state:

$$P=\frac{a}{b^2}\left[2s(1-s)-(1-s)^2\right]=\frac{a}{b^2}\left(-1+4s-3s^2\right).$$

Reduce with $T_r=T/T_c$ and $P_r=P/P_c$:

$$T_r=\frac{27}{4}s^2,\qquad P_r=-27+108s-81s^2 .$$

Eliminate $s=2\sqrt{T_r/27}$:

$$\boxed{P_r=24\sqrt{3T_r}-12T_r-27}$$

**Ends.** $-1+4s-3s^2=(1-s)(3s-1)$ vanishes at $s=1/3$ and $s=1$. With $P_r\ge0$ the curve runs from $T_r=3/4$ to $T_r=27/4$. The upper end is $T_\text{inv}$, since $27T_c/4=2a/(Rb)$.

**Maximum.** $dP_r/dT_r=12\sqrt{3/T_r}-12=0$ gives $T_r=3$ and $P_r=9$. There $s=2/3$, so $V=3b=V_c$.

**Stability.** On the curve $VP_V=-TP_T<0$, so each state is mechanically stable. The curve describes homogeneous states of the equation; phase coexistence has not been imposed.

**Which side cools.** Take $1<T_r<27/4$. Along an isotherm $V$ grows as $P$ falls, so $(1-b/V)^2$ grows too. Below the inversion pressure $\mu>0$; above it $\mu<0$.

Points on the curve, with temperatures and pressures of the model gas:

| $T_r$ | $V/b$ | $P_r$ | $T$ (K) | $P$ (bar) |
|---|---|---|---|---|
| 3/4 | 3/2 | 0 | 22.2 | 0 |
| 1 | 1.63 | 2.57 | 29.6 | 31.6 |
| 3 | 3 | 9 | 88.9 | 111 |
| 5 | 7.18 | 5.95 | 148 | 73.3 |
| 27/4 | $\infty$ | 0 | 200 | 0 |

## Size of the error

At 300 K the zero-pressure coefficient is

$$\mu_0=\frac{b}{C_P^0}\left(\frac{T_\text{inv}}{T_1}-1\right),$$

which equals −0.0286 K/bar. W3 put zero here.

The full coefficient of section 4, evaluated along the isotherm at 300 K:

| $P$ (bar) | $\mu$ (K/bar) |
|---|---|
| 20 | −0.0312 |
| 1 | −0.0288 |
| limit 0 | −0.0286 |

At 1 bar, $\mu$ lies within one percent of its nonzero limit.

**Estimate.** Take $\mu=\mu_0$ between the two pressures:

$$T_2-T_1\approx\mu_0(P_2-P_1).$$

Both factors are negative, so the product is positive: 0.544 K of warming.

**Full balance.** Solve $H(T_2,P_2)=H(T_1,P_1)$ together with the equation of state. The outlet temperature is 300.57 K, a warming of 0.570 K. The estimate agrees with this to within one tenth.

**Error.** The wrong attempt gives 0 K. It misses the whole warming of 0.570 K.

**Repair rule.** Before taking $P\to0$ in $V(\alpha T-1)$, form the difference $TV_T-V$. The divergent parts cancel, and $TB'-B$ remains.